# Fixed-Angle Fluorescence Intensities Do Not Fix the Order of Thin Layers: test program

```python
"""Layer order and fixed-angle X-ray fluorescence of two thin films.

Result under test: exchanging a Ni and a Ti film changes both intensities
only at second order in areal density, and a reversed thin stack with
slightly different areal densities reproduces both intensities exactly.

Symbols: n, t = areal densities of Ni and Ti (g/cm2); phi, psi = beam and
take-off angles from the surface; chi(line, film) = attenuation per areal
density, beam path plus exit path (cm2/g). Intensities are divided by the
thin-film sensitivity, so they are apparent areal densities (g/cm2).
Material coefficients are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, root
from scipy.special import exp1

MU = {"Ni": {"beam": 47.0, "Ni": 60.0, "Ti": 240.0},
      "Ti": {"beam": 23.0, "Ni": 240.0, "Ti": 110.0}}
RHO = {"Ni": 8.9, "Ti": 4.5}            # g/cm3
NI_K_FRACTION = 0.36                    # Ni K photons per absorbed beam photon
MU_SI, SCATTER_SI = 6.4, 0.3            # cm2/g at the beam energy
BEAM_KEV, TI_LINE_KEV = 17.4, 4.51
PHI, PSI, PSI2 = np.radians([45.0, 45.0, 10.0])
NM = 1e-7                               # cm
UG = 1e6                                # micrograms per gram


def chi(line, film, psi=PSI):
    return MU[film]["beam"] / np.sin(PHI) + MU[film][line] / np.sin(psi)


def slice_sum(ni, ti, psi=PSI):
    """Direct sum over slices, listed from the surface downwards."""
    ni_above = np.cumsum(ni) - ni / 2
    ti_above = np.cumsum(ti) - ti / 2
    out = []
    for line, mass in (("Ni", ni), ("Ti", ti)):
        loss = chi(line, "Ni", psi) * ni_above + chi(line, "Ti", psi) * ti_above
        out.append(np.sum(mass * np.exp(-loss)))
    return np.array(out)


def primary(n, t, top, psi=PSI, slices=2000):
    full, empty = np.ones(slices) / slices, np.zeros(slices)
    if top == "Ni":
        ni, ti = np.r_[full, empty] * n, np.r_[empty, full] * t
    else:
        ni, ti = np.r_[empty, full] * n, np.r_[full, empty] * t
    return slice_sum(ni, ti, psi)


def enhancement(n, t, top, psi=PSI, points=40, outer=1.0):
    """Ti signal excited by Ni K photons; outer=0 removes beam and exit loss."""
    x, w = np.polynomial.legendre.leggauss(points)
    s, w = (x + 1) / 2, w / 2
    dn, dt = n * s[:, None]**3, t * s[None, :]**3   # distances from interface
    weight = (3 * n * w * s**2)[:, None] * (3 * t * w * s**2)[None, :]
    kernel = exp1(MU["Ni"]["Ni"] * dn + MU["Ti"]["Ni"] * dt) / 2
    if top == "Ni":
        beam = MU["Ni"]["beam"] * (n - dn)
        leave = MU["Ni"]["Ti"] * n + MU["Ti"]["Ti"] * dt
    else:
        beam = MU["Ti"]["beam"] * t + MU["Ni"]["beam"] * dn
        leave = MU["Ti"]["Ti"] * (t - dt)
    loss = outer * (beam / np.sin(PHI) + leave / np.sin(psi))
    gain = (NI_K_FRACTION * MU["Ni"]["beam"] * MU["Ti"]["Ni"]
            / MU["Ti"]["beam"])
    return gain * np.sum(weight * kernel * np.exp(-loss))


def total(n, t, top, psi=PSI):
    return primary(n, t, top, psi) + np.array([0, enhancement(n, t, top, psi)])


n, t = 50 * NM * RHO["Ni"], 20 * NM * RHO["Ti"]
cNN, cNT = chi("Ni", "Ni"), chi("Ni", "Ti")
cTN, cTT = chi("Ti", "Ni"), chi("Ti", "Ti")
ni_top, ti_top = primary(n, t, "Ni"), primary(n, t, "Ti")

# Closed forms against the direct slice sum
closed = np.array([-np.expm1(-cNN * n) / cNN,
                   -np.exp(-cTN * n) * np.expm1(-cTT * t) / cTT])
assert np.allclose(ni_top, closed, rtol=1e-8, atol=0)
assert np.allclose(ti_top / ni_top, [np.exp(-cNT * t), np.exp(cTN * n)],
                   rtol=1e-8, atol=0)

# Second-order scaling and its coefficient
small = 0.1
diff = ti_top - ni_top
diff_small = (primary(small * n, small * t, "Ti")
              - primary(small * n, small * t, "Ni"))
order = np.log10(diff / diff_small)
assert np.allclose(order, 2, atol=0.02)
assert np.allclose(diff_small / (small**2 * n * t), [-cNT, cTN], rtol=0.005)

# With direct excitation only, a fully mixed film lies halfway for Ti
# at leading order
even = np.ones(4000) / 4000
mixed = slice_sum(n * even, t * even)
assert np.isclose(np.log(mixed[1] / ni_top[1]), cTN * n / 2, rtol=0.02)

# Reversed stack with the same two intensities
t_fit = -np.log1p(-cTT * ni_top[1]) / cTT
n_fit = -np.log1p(-cNN * ni_top[0] * np.exp(cNT * t_fit)) / cNN
reversed_fit = primary(n_fit, t_fit, "Ti")
fit_error = np.max(np.abs(reversed_fit / ni_top - 1))
assert fit_error < 1e-7
assert np.isclose(t_fit / t - 1, -cTN * n, rtol=0.03)
assert np.isclose(n_fit / n - 1, cNT * t, rtol=0.03)

# Thick films: the reversed order can be impossible
thick_n, thick_t = 20000 * NM * RHO["Ni"], 5000 * NM * RHO["Ti"]
thick = primary(thick_n, thick_t, "Ti")
n_need = brentq(lambda m: primary(m, 0.0, "Ni")[0] - thick[0], 1e-8, thick_n)
ti_limit = primary(n_need, 0.2, "Ni")[1]
assert np.isclose(ti_limit, np.exp(-cTN * n_need) / cTT, rtol=1e-4)
assert ti_limit < 0.95 * thick[1]

# A second take-off angle separates the two fitted stacks
miss = np.log(primary(n_fit, t_fit, "Ti", PSI2) / primary(n, t, "Ni", PSI2))
miss_formula = np.array([-(chi("Ni", "Ti", PSI2) - cNT) * t,
                         (chi("Ti", "Ni", PSI2) - cTN) * n])
assert np.allclose(miss, miss_formula, rtol=0.05, atol=0)

# Enhancement: position integral against an independent angle integral
kN, kT = MU["Ni"]["Ni"], MU["Ti"]["Ni"]
angle_integral = quad(lambda u: u * np.expm1(-kN * n / u)
                      * np.expm1(-kT * t / u) / (2 * kN * kT) * 1e9,
                      0, 1, points=[1e-3, 1e-2, 0.1], limit=200)[0] / 1e9
gain = NI_K_FRACTION * MU["Ni"]["beam"] * kT / MU["Ti"]["beam"]
assert np.isclose(enhancement(n, t, "Ni", outer=0), gain * angle_integral,
                  rtol=1e-5, atol=0)
enh_ni, enh_ti = enhancement(n, t, "Ni"), enhancement(n, t, "Ti")
quad_shift = abs(enhancement(n, t, "Ni", points=80) / enh_ni - 1)
assert quad_shift < 1e-5
rel_change = enh_ti / enh_ni - 1
rel_small = (enhancement(small * n, small * t, "Ti")
             / enhancement(small * n, small * t, "Ni") - 1)
assert np.isclose(rel_change / rel_small, 1 / small, rtol=0.1)

# Reversed fit repeated with enhancement included
target = total(n, t, "Ni")
sol = root(lambda f: total(f[0] * n, f[1] * t, "Ti") / target - 1, [1.0, 1.0])
n_full, t_full = sol.x * np.array([n, t])
assert np.max(np.abs(total(n_full, t_full, "Ti") / target - 1)) < 1e-8
miss_full = np.log(total(n_full, t_full, "Ti", PSI2) / total(n, t, "Ni", PSI2))

# Beam scattered once in the Si substrate, relative to direct excitation
s = np.sin(PHI)
scatter = SCATTER_SI * s / (2 * MU_SI) * np.log(1 + 1 / s)
depth_integral = quad(lambda z: np.exp(-z / s) * exp1(z), 0, np.inf)[0]
assert np.isclose(scatter, SCATTER_SI / (2 * MU_SI) * depth_integral, rtol=1e-6)
x_ni = MU["Ni"]["beam"] * n
scatter_change = SCATTER_SI * s / (2 * MU_SI) * quad(
    lambda u: np.expm1(-x_ni / u) / (u + s), 0, 1,
    points=[1e-3, 1e-2, 0.1], limit=200)[0]

# Critical angle and reflection, free-electron estimate for Ni
r_e = const.physical_constants["classical electron radius"][0]
electrons = RHO["Ni"] * 1e6 * const.N_A * 28 / 58.69


def critical(kev):
    wave = const.h * const.c / (kev * 1e3 * const.e)
    return np.sqrt(r_e * wave**2 * electrons / np.pi)


crit_beam, crit_ti = critical(BEAM_KEV), critical(TI_LINE_KEV)
ripple45 = 2 * (crit_ti / (2 * np.sin(PSI)))**2
ripple10 = 2 * (crit_ti / (2 * np.sin(PSI2)))**2


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


def to_nm(mass, film):
    return mass / RHO[film] / NM


show("beam energy", BEAM_KEV, "keV")
show("beam angle", np.degrees(PHI), "deg")
show("first take-off angle", np.degrees(PSI), "deg")
show("second take-off angle", np.degrees(PSI2), "deg")
for film in ("Ni", "Ti"):
    m = MU[film]
    print(f"{film}: density {RHO[film]} g/cm3; mu at beam, Ni line, Ti line: "
          f"{m['beam']:.0f}, {m['Ni']:.0f}, {m['Ti']:.0f} cm2/g")
show("Ni thickness", to_nm(n, "Ni"), "nm")
show("Ti thickness", to_nm(t, "Ti"), "nm")
show("Ni areal density n", n * UG, "ug/cm2")
show("Ti areal density t", t * UG, "ug/cm2")
print(f"chi_NN, chi_NT, chi_TN, chi_TT: {cNN:.1f}, {cNT:.1f}, "
      f"{cTN:.1f}, {cTT:.1f} cm2/g")
print(f"Ni on top: I_Ni, I_Ti = {ni_top[0]*UG:.4f}, {ni_top[1]*UG:.4f} ug/cm2")
print(f"Ti on top: I_Ni, I_Ti = {ti_top[0]*UG:.4f}, {ti_top[1]*UG:.4f} ug/cm2")
show("I_Ni change on exchange", 100 * (ti_top[0] / ni_top[0] - 1), "%", "+.3f")
show("I_Ti change on exchange", 100 * (ti_top[1] / ni_top[1] - 1), "%", "+.3f")
show("direct I_Ti change, Ni-on-top to mixed",
     100 * (mixed[1] / ni_top[1] - 1), "%", "+.3f")
print(f"scaling power of change, Ni and Ti: {order[0]:.4f}, {order[1]:.4f}")
show("reversed fit, Ni", to_nm(n_fit, "Ni"), "nm", ".3f")
show("reversed fit, Ti", to_nm(t_fit, "Ti"), "nm", ".3f")
show("largest relative intensity mismatch of fit", fit_error, "", ".1e")
show("second angle, ln ratio reversed/true, Ni", miss[0], "", "+.5f")
show("second angle, ln ratio reversed/true, Ti", miss[1], "", "+.5f")
print(f"leading formula for these, Ni and Ti: {miss_formula[0]:+.5f}, "
      f"{miss_formula[1]:+.5f}")
show("second angle, Ti/Ni ratio mismatch",
     100 * np.expm1(miss[1] - miss[0]), "%", "+.2f")
show("thick case, Ti on top", to_nm(thick_t, "Ti") / 1000, "um")
show("thick case, Ni below", to_nm(thick_n, "Ni") / 1000, "um")
show("thick case, Ni needed in reversed stack", to_nm(n_need, "Ni") / 1000, "um")
show("thick case, direct I_Ti with Ti on top", thick[1] * UG, "ug/cm2", ".1f")
show("thick case, largest direct I_Ti in reversed stack", ti_limit * UG, "ug/cm2", ".1f")
show("Ni K photon fraction", NI_K_FRACTION, "")
show("enhancement of Ti by Ni", 100 * enh_ni / ni_top[1], "% of primary", ".3f")
show("exchange change of enhancement",
     100 * (enh_ti - enh_ni) / ni_top[1], "% of primary", "+.4f")
show("quadrature shift of enhancement, 40 to 80 points", quad_shift, "", ".1e")
show("reversed fit with enhancement, Ni", to_nm(n_full, "Ni"), "nm", ".3f")
show("reversed fit with enhancement, Ti", to_nm(t_full, "Ti"), "nm", ".3f")
show("second-angle Ti/Ni mismatch with enhancement",
     100 * np.expm1(miss_full[1] - miss_full[0]), "%", "+.2f")
print(f"Si mu and scattering coefficient: {MU_SI}, {SCATTER_SI} cm2/g")
show("Si scattering contribution", 100 * scatter, "% of direct", ".2f")
show("exchange change of Si-scattered beam reaching Ti, exit path not counted",
     100 * scatter_change, "% of direct", "+.4f")
show("critical angle in Ni, beam", np.degrees(crit_beam), "deg", ".2f")
show("critical angle in Ni, Ti line", np.degrees(crit_ti), "deg", ".2f")
show("interference bound at first take-off angle", 100 * ripple45, "%", ".3f")
show("interference bound at second take-off angle", 100 * ripple10, "%", ".3f")
print("tests ok")
```

Printed output:

```
beam energy: 17.4 keV
beam angle: 45 deg
first take-off angle: 45 deg
second take-off angle: 10 deg
Ni: density 8.9 g/cm3; mu at beam, Ni line, Ti line: 47, 60, 240 cm2/g
Ti: density 4.5 g/cm3; mu at beam, Ni line, Ti line: 23, 240, 110 cm2/g
Ni thickness: 50 nm
Ti thickness: 20 nm
Ni areal density n: 44.5 ug/cm2
Ti areal density t: 9 ug/cm2
chi_NN, chi_NT, chi_TN, chi_TT: 151.3, 371.9, 405.9, 188.1 cm2/g
Ni on top: I_Ni, I_Ti = 44.3505, 8.8314 ug/cm2
Ti on top: I_Ni, I_Ti = 44.2023, 8.9924 ug/cm2
I_Ni change on exchange: -0.334 %
I_Ti change on exchange: +1.823 %
direct I_Ti change, Ni-on-top to mixed: +0.909 %
scaling power of change, Ni and Ti: 1.9980, 1.9961
reversed fit, Ni: 50.165 nm
reversed fit, Ti: 19.642 nm
largest relative intensity mismatch of fit: 4.8e-13
second angle, ln ratio reversed/true, Ni: -0.00924
second angle, ln ratio reversed/true, Ti: +0.04644
leading formula for these, Ni and Ti: -0.00938, +0.04640
second angle, Ti/Ni ratio mismatch: +5.73 %
thick case, Ti on top: 5 um
thick case, Ni below: 20 um
thick case, Ni needed in reversed stack: 3.84 um
thick case, direct I_Ti with Ti on top: 1834.5 ug/cm2
thick case, largest direct I_Ti in reversed stack: 1328.1 ug/cm2
Ni K photon fraction: 0.36
enhancement of Ti by Ni: 2.190 % of primary
exchange change of enhancement: +0.0328 % of primary
quadrature shift of enhancement, 40 to 80 points: 3.6e-15
reversed fit with enhancement, Ni: 50.165 nm
reversed fit with enhancement, Ti: 19.641 nm
second-angle Ti/Ni mismatch with enhancement: +5.72 %
Si mu and scattering coefficient: 6.4, 0.3 cm2/g
Si scattering contribution: 1.46 % of direct
exchange change of Si-scattered beam reaching Ti, exit path not counted: -0.0280 % of direct
critical angle in Ni, beam: 0.20 deg
critical angle in Ni, Ti line: 0.75 deg
interference bound at first take-off angle: 0.017 %
interference bound at second take-off angle: 0.287 %
tests ok
```
